# Lifshitz Tail of a Line Cut by Poisson-Distributed Hard Walls: a program that tests the result

```python
"""
Result under test: a particle on a line cut by hard walls at Poisson points
of density c has, per length and per spin direction,
    N(E) = c / (exp(x) - 1),   x = pi*c/k,   k = sqrt(2 m E)/hbar,
levels up to energy E, with the low-energy (Lifshitz) tail c*exp(-x).
Symbols: gap = free interval between neighbouring walls; A = hbar^2/(2m).
Units inside the program: nm, meV, K. Example: GaAs wire, AlGaAs barriers.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import jn_zeros

pi = np.pi
rng = np.random.default_rng(12345)

# ---------- rough typical inputs of the example ----------
mass_well, mass_barrier = 0.067, 0.09      # in electron masses
barrier_height = 250.0                     # meV
mean_gap = 50.0                            # nm
barrier_thickness = 8.0                    # nm
radius = 20.0                              # nm
wire_length = 5000.0                       # nm
band_gap = 1500.0                          # meV
permittivity = 12.9                        # relative
layer = 0.28                               # nm, one atomic layer
E_main = 0.5                               # meV

c = 1.0 / mean_gap
A0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18   # meV nm^2
A_well, A_barrier = A0 / mass_well, A0 / mass_barrier
kB = sc.k / sc.e * 1e3                               # meV/K


def wave_number(E):
    return np.sqrt(E / A_well)


def count_from_k(k):
    e = np.exp(-pi * c / k)
    return c * e / (1 - e)


def count(E):
    return count_from_k(wave_number(E))


def density_of_states(E):
    x = pi * c / wave_number(E)
    e = np.exp(-x)          # same as c*x/(8 E sinh(x/2)^2), safe at large x
    return c * x * e / (2 * E * (1 - e)**2)


# ---------- test: eigenvalue counting in random lattice Hamiltonians ----------
# Length unit 1/c. Sturm sequence: negative pivots = eigenvalues below E.
step, sites, chains = 0.01, 40000, 1000
x_lattice = np.array([0.937, 2.163, 4.871])
diagonal = 2 - ((pi / x_lattice * step)**2)[:, None]
pivot = np.full((3, chains), np.inf)
negatives = np.zeros((3, chains), dtype=int)
wall_chance = 1 - np.exp(-step)
for _ in range(sites):
    wall = rng.random(chains) < wall_chance
    pivot = diagonal + 1e9 * wall - 1 / pivot
    negatives += pivot < 0
lattice_count = negatives.mean(axis=1) / (sites * step)
lattice_error = negatives.std(axis=1) / np.sqrt(chains) / (sites * step)
lattice_formula = 1 / np.expm1(x_lattice)
# 1.5 percent covers lattice spacing and the chain ends
assert np.all(abs(lattice_count - lattice_formula)
              < 4 * lattice_error + 0.015 * lattice_formula)

# ---------- test: average of the number of levels per gap by quadrature ------
for E in (0.1, 0.5, 5.0):
    shortest = pi / wave_number(E)
    total = sum(n * quad(lambda L: c * np.exp(-c * L),
                         n * shortest, (n + 1) * shortest)[0]
                for n in range(1, 150))
    assert abs(c * total / count(E) - 1) < 1e-7

# ---------- test: finite wires with uniformly scattered walls ----------
k_main = wave_number(E_main)
x_main = pi * c / k_main
shortest_main = pi / k_main
wires, columns = 20000, 190
number_of_walls = rng.poisson(c * wire_length, wires)
assert number_of_walls.max() < columns
positions = rng.random((wires, columns)) * wire_length
positions[np.arange(columns)[None, :] >= number_of_walls[:, None]] = wire_length
positions.sort(axis=1)
gaps = np.diff(positions, axis=1, prepend=0.0, append=wire_length)
levels = np.floor(gaps / shortest_main)
per_wire = levels.sum(axis=1)


def finite_wire_mean(E):
    lengths = pi / wave_number(E) * np.arange(1, 2000)
    lengths = lengths[lengths <= wire_length]
    return np.sum((1 + c * (wire_length - lengths)) * np.exp(-c * lengths))


wire_error = per_wire.std() / np.sqrt(wires)
assert abs(per_wire.mean() - finite_wire_mean(E_main)) < 4.5 * wire_error
holding = gaps[gaps >= shortest_main]
ground_share = holding.size / levels.sum()
excess = holding.mean() - shortest_main
assert abs(ground_share - (1 - np.exp(-x_main))) < 0.01
assert abs(excess / mean_gap - 1) < 0.03      # finite wire shortens it slightly

# ---------- tests: density of states and both limits ----------
for E in (0.1, 0.5, 5.0):
    d = 1e-4 * E
    slope = (count(E + d) - count(E - d)) / (2 * d)
    assert abs(slope / density_of_states(E) - 1) < 1e-5
k_high = wave_number(200.0)
x_high = pi * c / k_high
expansion = k_high / pi - c / 2 + pi * c**2 / (12 * k_high)
assert abs(count(200.0) - expansion) < 1.1 * c * x_high**3 / 720


def lifshitz_slope(E):
    f = [np.log(-np.log(count(E * s) / c)) for s in (0.999, 1.001)]
    return (f[1] - f[0]) / np.log(1.001 / 0.999)


assert abs(lifshitz_slope(0.005) + 0.5) < 1e-4
assert abs(count(0.005) / (c * np.exp(-pi * c / wave_number(0.005))) - 1) < 1e-6

# ---------- finite barriers: position-dependent mass, diagonalization --------
transverse = jn_zeros(0, 1)[0]**2 / radius**2
V = barrier_height - (A_well - A_barrier) * transverse   # seen by lowest subband


def layered_levels(layers, h, how_many):
    """layers: list of (number of cells, True if barrier); returns energies."""
    is_barrier = np.concatenate([np.full(n, flag) for n, flag in layers])
    a = np.where(is_barrier, A_barrier, A_well) / h**2
    v = np.where(is_barrier, V, 0.0)
    return eigh_tridiagonal(a[:-1] + a[1:] + (v[:-1] + v[1:]) / 2, -a[1:-1],
                            eigvals_only=True, select='i',
                            select_range=(0, how_many - 1))


kappa = np.sqrt((V - E_main) / A_barrier)
delta = mass_barrier / mass_well / kappa
for n in (1, 2):
    L_n = (n * pi - 2 * np.arctan(k_main * delta)) / k_main
    h = L_n / 1500
    pad = int(20 / h)
    E_n = layered_levels([(pad, True), (1500, False), (pad, True)], h, n)[n - 1]
    assert abs(E_n / E_main - 1) < 1e-3
soft_factor = np.exp(2 * c / k_main * np.arctan(k_main * delta))
thickness_factor = 1 / (1 + c * barrier_thickness)


def pair_levels(b):
    h = 0.1
    well, pad = round(mean_gap / h), 200
    return layered_levels([(pad, True), (well, False), (round(b / h), True),
                           (well, False), (pad, True)], h, 2)


pair = pair_levels(barrier_thickness)
splitting = pair[1] - pair[0]
pair_thicker = pair_levels(barrier_thickness + 2)
kappa_pair = np.sqrt((V - pair.mean()) / A_barrier)
decay = splitting / (pair_thicker[1] - pair_thicker[0])
assert abs(decay / np.exp(2 * kappa_pair) - 1) < 0.03

# ---------- other neglected effects ----------
E_transverse = A_well * transverse
subband_spacing = A_well * (jn_zeros(1, 1)[0]**2 / radius**2 - transverse)
roughness = A_well * jn_zeros(0, 1)[0]**2 * (1 / (radius - layer)**2
                                             - 1 / radius**2)
alpha = (1 - mass_well)**2 / band_gap      # two-band nonparabolicity, 1/meV
bottom = (-1 + np.sqrt(1 + 4 * alpha * E_transverse)) / (2 * alpha)
k_nonparabolic = np.sqrt((E_main + alpha * ((bottom + E_main)**2 - bottom**2))
                         / A_well)
nonparabolic_factor = count_from_k(k_nonparabolic) / count(E_main)


def thermal_count(mu, T):
    """Mean occupied states per length and spin without interactions, two ways."""
    t = kB * T
    low, high = max(0.0, mu - 40 * t), mu + 40 * t
    smeared = quad(lambda E: count(E) / (4 * t * np.cosh((E - mu) / (2 * t))**2),
                   low, high, points=[mu], limit=500)[0]
    filled = quad(lambda E: density_of_states(E) / (np.exp((E - mu) / t) + 1),
                  0, high, points=[mu], limit=500)[0]
    assert abs(smeared / filled - 1) < 1e-5
    return smeared


thermal_4K = thermal_count(E_main, 4.0) / count(E_main)
thermal_50mK = thermal_count(E_main, 0.05) / count(E_main)
coulomb = sc.e / (4 * pi * sc.epsilon_0 * permittivity
                  * shortest_main * 1e-9) * 1e3
tilt_field = E_main * 1e-3 / (shortest_main * 1e-7)

# ---------- printed numbers ----------
print("INPUTS (rough typical values)")
print(f"masses, well and barrier: {mass_well}, {mass_barrier} electron masses")
print(f"barrier height {barrier_height:.0f} meV, thickness {barrier_thickness:.0f} nm")
print(f"mean gap {mean_gap:.0f} nm, wall density c = {c*1e3:.1f} per um")
print(f"wire radius {radius:.0f} nm, wire length {wire_length/1e3:.0f} um")
print(f"band gap {band_gap:.0f} meV, relative permittivity {permittivity}")
print(f"hbar^2/(2m) in the well: {A_well:.2f} meV nm^2")
print(f"energy at which x = 1: {A_well*(pi*c)**2:.4f} meV")
print("LATTICE EIGENVALUE COUNT (N/c: counted, standard error, formula)")
for row in zip(x_lattice, lattice_count, lattice_error, lattice_formula):
    print("x = %.3f: %.5f, %.5f, %.5f" % row)
print("TABLE, per spin: E (meV), x, N (1/um), tail c*exp(-x) (1/um),")
print("  free count k/pi (1/um), density of states (1/(um meV))")
for E in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0, 10.0):
    k = wave_number(E)
    x = pi * c / k
    print(f"{E:5.2f} {x:7.4f} {count(E)*1e3:9.5f} {c*np.exp(-x)*1e3:9.5f}"
          f" {k/pi*1e3:8.4f} {density_of_states(E)*1e3:8.4f}")
print(f"slope of ln(-ln(N/c)) against ln E at 0.1 meV: {lifshitz_slope(0.1):.4f}")
print(f"slope of ln(-ln(N/c)) against ln E at 0.005 meV: {lifshitz_slope(0.005):.6f}")
print(f"MAIN CASE E = {E_main} meV")
print(f"k = {k_main:.5f} 1/nm, shortest gap with a level {shortest_main:.2f} nm")
print(f"N = {count(E_main)*1e3:.4f} per um = {count(E_main)*1e7:.4e} per cm")
print(f"levels in the wire: N times length {count(E_main)*wire_length:.3f}")
print(f"  finite-wire formula {finite_wire_mean(E_main):.3f}")
print(f"  simulated mean {per_wire.mean():.3f} +- {wire_error:.3f}")
print(f"  simulated wire-to-wire standard deviation {per_wire.std():.2f}")
print(f"finite-wire formula at 0.1 meV: {finite_wire_mean(0.1):.3f} levels")
print(f"ground-state share: simulated {ground_share:.4f},"
      f" formula {1-np.exp(-x_main):.4f}")
print(f"mean excess gap length: simulated {excess:.2f} nm, formula {mean_gap:.2f} nm")
print("NEGLECTED EFFECTS at the main case")
print(f"barrier seen by lowest subband {V:.2f} meV, kappa {kappa:.4f} 1/nm")
print(f"penetration length delta {delta:.3f} nm, factor on N {soft_factor:.4f}")
print(f"barrier thickness, factor on N per total length {thickness_factor:.4f}")
print(f"tunnel splitting of two equal 50 nm gaps, parabolic bands: {splitting*1e3:.3f} ueV")
print(f"  their mean level {pair.mean():.4f} meV")
print(f"nonparabolicity, factor on N {nonparabolic_factor:.4f}")
print(f"transverse kinetic energy {E_transverse:.3f} meV, in next subband +{subband_spacing:.2f} meV")
print(f"kinetic-energy shift for a radius smaller by {layer} nm: {roughness:.3f} meV")
print(f"kT: {kB*300:.2f} meV at 300 K, {kB*4:.4f} meV at 4 K,"
      f" {kB*0.05*1e3:.2f} ueV at 0.05 K")
print(f"thermal filling over N, without interactions: {thermal_4K:.3f} at 4 K, {thermal_50mK:.5f} at 0.05 K")
print(f"Coulomb energy in bulk GaAs at the shortest gap length {coulomb:.3f} meV")
print(f"field that tilts this gap by E: {tilt_field:.1f} V/cm")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
masses, well and barrier: 0.067, 0.09 electron masses
barrier height 250 meV, thickness 8 nm
mean gap 50 nm, wall density c = 20.0 per um
wire radius 20 nm, wire length 5 um
band gap 1500 meV, relative permittivity 12.9
hbar^2/(2m) in the well: 568.65 meV nm^2
energy at which x = 1: 2.2450 meV
LATTICE EIGENVALUE COUNT (N/c: counted, standard error, formula)
x = 0.937: 0.64463, 0.00072, 0.64420
x = 2.163: 0.12952, 0.00044, 0.12992
x = 4.871: 0.00759, 0.00013, 0.00772
TABLE, per spin: E (meV), x, N (1/um), tail c*exp(-x) (1/um),
  free count k/pi (1/um), density of states (1/(um meV))
 0.05  6.7007   0.02463   0.02460   2.9848   1.6525
 0.10  4.7381   0.17665   0.17511   4.2211   4.2219
 0.20  3.3503   0.72694   0.70145   5.9695   6.3101
 0.50  2.1189   2.73137   2.40318   9.4387   6.5780
 1.00  1.4983   5.75679   4.47012  13.3483   5.5541
 2.00  1.0595  10.61096   6.93278  18.8774   4.3016
 5.00  0.6701  20.95622  10.23347  29.8477   2.8756
10.00  0.4738  32.99778  12.45251  42.2110   2.0715
slope of ln(-ln(N/c)) against ln E at 0.1 meV: -0.5054
slope of ln(-ln(N/c)) against ln E at 0.005 meV: -0.500000
MAIN CASE E = 0.5 meV
k = 0.02965 1/nm, shortest gap with a level 105.95 nm
N = 2.7314 per um = 2.7314e+04 per cm
levels in the wire: N times length 13.657
  finite-wire formula 13.465
  simulated mean 13.426 +- 0.020
  simulated wire-to-wire standard deviation 2.89
finite-wire formula at 0.1 meV: 0.850 levels
ground-state share: simulated 0.8824, formula 0.8798
mean excess gap length: simulated 49.50 nm, formula 50.00 nm
NEGLECTED EFFECTS at the main case
barrier seen by lowest subband 247.90 meV, kappa 0.7645 1/nm
penetration length delta 1.757 nm, factor on N 1.0727
barrier thickness, factor on N per total length 0.8621
tunnel splitting of two equal 50 nm gaps, parabolic bands: 1.150 ueV
  their mean level 1.9601 meV
nonparabolicity, factor on N 1.0118
transverse kinetic energy 8.222 meV, in next subband +12.65 meV
kinetic-energy shift for a radius smaller by 0.28 nm: 0.235 meV
kT: 25.85 meV at 300 K, 0.3447 meV at 4 K, 4.31 ueV at 0.05 K
thermal filling over N, without interactions: 1.149 at 4 K, 0.99998 at 0.05 K
Coulomb energy in bulk GaAs at the shortest gap length 1.054 meV
field that tilts this gap by E: 47.2 V/cm
every check passed
```
